# Can cubic irreducible k-points be reused after a shear strain?: a program that tests the result

```python
"""
Result under test: one k-point per CUBIC star, with cubic weights, is exact for
hydrostatic strain but gives a false stress and a wrong curvature under shear.
The symmetry-complete mesh, or a set reduced with the strained crystal's own
symmetry, gives the right energy.

Model: diamond structure, orthogonal sp3 orbitals, nearest-neighbour hopping.
k = (2 pi/a) v in the unstrained crystal; its fractional coordinates stay fixed.
F = deformation matrix, e = diagonal shear strain, gamma = engineering shear.
Energy density = 2 C' e^2 for F = diag(exp e, exp -e, 1), C' = (C11-C12)/2,
and C44 gamma^2/2 for xy shear. Energies are per two-atom cell, in eV.
"""
import itertools
import numpy as np
from scipy import constants as const

# Round, silicon-like parameters (eV, nm)
A_LAT = 0.54
E_S, E_P = -6.5, 0.0
V_SS, V_SP, V_PPS, V_PPP = -1.9, 1.8, 3.0, -1.1
PAIR_POWER = 4
VOLUME = A_LAT**3 / 4
GPA = const.e * 1e27 / 1e9          # one eV/nm^3 expressed in GPa
STEP = 0.005

BOND_SIGNS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
RECIP = np.array([[-1, 1, 1], [1, -1, 1], [1, 1, -1]])
PERMS = list(itertools.permutations(range(3)))
SIGNS = [np.diag(s) for s in itertools.product([1, -1], repeat=3)]
CUBIC_OPS = [s @ np.eye(3, dtype=int)[list(p)] for s in SIGNS for p in PERMS]


def bond_ratios(F):
    return np.linalg.norm(BOND_SIGNS @ F.T, axis=1) / np.sqrt(3)


def hamiltonian(v, F, hop_power=2):
    v = np.atleast_2d(v)
    vectors = BOND_SIGNS @ F.T
    cosines = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    hop = np.zeros((len(v), 4, 4), complex)
    for sign, c, r in zip(BOND_SIGNS, cosines, bond_ratios(F)):
        t = np.zeros((4, 4))
        t[0, 0] = V_SS
        t[0, 1:] = c * V_SP
        t[1:, 0] = -c * V_SP
        t[1:, 1:] = np.outer(c, c) * (V_PPS - V_PPP) + np.eye(3) * V_PPP
        phase = np.exp(0.5j * np.pi * (v @ sign))
        hop += phase[:, None, None] * t * r**(-hop_power)
    H = np.zeros((len(v), 8, 8), complex)
    H[:, :4, :4] = H[:, 4:, 4:] = np.diag([E_S, E_P, E_P, E_P])
    H[:, :4, 4:] = hop
    H[:, 4:, :4] = hop.conj().transpose(0, 2, 1)
    return H


def band_sum(v, F, hop_power=2):
    levels = np.linalg.eigvalsh(hamiltonian(v, F, hop_power))
    return 2 * levels[:, :4].sum(axis=1)


def first_derivative(f, h=STEP):
    return (f(-2*h) - 8*f(-h) + 8*f(h) - f(2*h)) / (12*h)


def second_derivative(f, h=STEP):
    return (-f(2*h) + 16*f(h) - 30*f(0.0) + 16*f(-h) - f(-2*h)) / (12*h*h)


def mesh_integers(N):
    n = np.array(list(itertools.product(range(N), repeat=3)))
    return n @ RECIP


def mesh_index(u, N):
    n = ((u.sum(axis=-1, keepdims=True) - u) // 2) % N
    return (n[..., 0] * N + n[..., 1]) * N + n[..., 2]


def star_labels(N, operations):
    u = mesh_integers(N)
    return np.min([mesh_index(u @ R.T, N) for R in operations], axis=0)


def full_set(N):
    return mesh_integers(N) / N, np.full(N**3, 1 / N**3)


def reduced_set(N, operations):
    labels = star_labels(N, operations)
    _, first, count = np.unique(labels, return_index=True, return_counts=True)
    return mesh_integers(N)[first] / N, count / N**3


def cubic_wedge_set(N):
    """Representatives with kx >= ky >= kz >= 0 inside the first zone."""
    labels = star_labels(N, CUBIC_OPS)
    chosen = {}
    for x in range(N + 1):
        for y in range(x + 1):
            for z in range(y + 1):
                if x % 2 == y % 2 == z % 2 and 2*(x + y + z) <= 3*N:
                    label = labels[mesh_index(np.array([x, y, z]), N)]
                    chosen.setdefault(int(label), (x, y, z))
    names, count = np.unique(labels, return_counts=True)
    assert set(chosen) == set(names.tolist())
    return np.array([chosen[int(m)] for m in names]) / N, count / N**3


def make_energy(kset, hop_power=2):
    """Total energy function; repulsion strength set by zero pressure."""
    v, w = kset

    def band(F):
        return w @ band_sum(v, F, hop_power)
    slope = first_derivative(lambda x: band(np.exp(x) * np.eye(3)))
    strength = slope / PAIR_POWER
    return lambda F: band(F) + strength * np.mean(bond_ratios(F)**(-PAIR_POWER))


def diagonal_shear(e, plus=0, minus=1):
    x = np.zeros(3)
    x[plus], x[minus] = e, -e
    return np.diag(np.exp(x))


def xy_shear(gamma):
    F = np.eye(3)
    F[0, 0] = F[1, 1] = np.cosh(gamma / 2)
    F[0, 1] = F[1, 0] = np.sinh(gamma / 2)
    return F


def c_prime(energy, plus=0, minus=1):
    curve = second_derivative(lambda e: energy(diagonal_shear(e, plus, minus)))
    return curve / (4 * VOLUME) * GPA


def stress_difference(energy):
    return first_derivative(lambda e: energy(diagonal_shear(e))) / VOLUME * GPA


def p_occupations(kset, F):
    v, w = kset
    _, vec = np.linalg.eigh(hamiltonian(v, F))
    occ = 2 * np.einsum('k,kon->o', w, np.abs(vec[:, :, :4])**2)
    return (occ[1:4] + occ[5:8]) / 2


PLANES = [(0, 1), (1, 2), (2, 0)]
N = 8
UNIT = np.eye(3)
full, wedge, ortho = full_set(N), cubic_wedge_set(N), reduced_set(N, SIGNS)
E_full, E_re, E_ortho = map(make_energy, (full, wedge, ortho))

# The filled bands must stay separated from the empty ones
gaps = []
for F in (UNIT, diagonal_shear(0.03), xy_shear(0.03)):
    ev = np.linalg.eigvalsh(hamiltonian(full[0], F))
    gaps.append(ev[:, 4].min() - ev[:, 3].max())
assert min(gaps) > 0.1

# Reuse is legitimate for zero and hydrostatic strain
for scale in (0.98, 1.0, 1.02):
    assert abs(E_full(scale*UNIT) - E_re(scale*UNIT)) < 1e-9
assert second_derivative(lambda x: E_full(np.exp(x)*UNIT)) > 0

# The set reduced with the surviving symmetry is right under shear
for e in (-0.03, 0.01, 0.03):
    F = diagonal_shear(e)
    assert abs(E_full(F) - E_ortho(F)) < 1e-9
    assert abs(E_full(F) - E_full(diagonal_shear(-e))) < 1e-9

# Averaging the faulty energy over all equivalent shears restores the true one
log_strain = np.array([0.03, -0.03, 0.0])
images = [E_re(np.diag(np.exp(log_strain[list(p)]))) for p in PERMS]
assert abs(np.mean(images) - E_full(diagonal_shear(0.03))) < 1e-9


# Closed form at the three X points against diagonalization
def x_point_formula(axis, e):
    lengths = np.exp([e, -e, 0.0])
    l = lengths / np.linalg.norm(lengths)
    scale = (np.linalg.norm(lengths) / np.sqrt(3))**-2
    b, c = [i for i in range(3) if i != axis]
    half = (E_P - E_S) / 2
    root = np.sqrt(half**2 + 16 * (l[axis]*V_SP*scale)**2)
    return 2*(E_S+E_P) - 4*root - 16*l[b]*l[c]*(V_PPS-V_PPP)*scale


E_TEST = 0.01
x_sums = [band_sum(UNIT[i], diagonal_shear(E_TEST))[0] for i in range(3)]
for i in range(3):
    assert abs(x_sums[i] - x_point_formula(i, E_TEST)) < 1e-10
x_zero = band_sum(UNIT[0], UNIT)[0]
root0 = np.sqrt(((E_P-E_S)/2)**2 + 16*V_SP**2/3)
x_slope = 16*(V_PPS-V_PPP)/3 - 64*V_SP**2/(3*root0)
x_slope_numeric = [first_derivative(
    lambda e, i=i: band_sum(UNIT[i], diagonal_shear(e))[0]) for i in range(3)]
assert np.allclose(x_slope_numeric, [x_slope, -x_slope, 0], atol=1e-5)

# Shear constants and false stress
c_true = c_prime(E_full)
c_planes = [c_prime(E_re, *p) for p in PLANES]
false_stress = stress_difference(E_re)
assert abs(stress_difference(E_full)) < 1e-6
assert abs(false_stress) > 0.1
assert max(c_planes) - min(c_planes) > 0.5
assert abs(np.mean(c_planes) - c_true) < 1e-4

# At zero pressure the hopping exponent does not alter C'
c_other_power = c_prime(make_energy(full, hop_power=3))
assert abs(c_other_power / c_true - 1) < 1e-4


# One-sided estimate: predicted to diverge as false_stress/(2e)
def one_sided(e):
    return (E_re(diagonal_shear(e)) - E_re(UNIT)) / (2*VOLUME*e*e) * GPA


small = 0.001
predicted_small = c_planes[0] + false_stress / (2*small)
assert abs(one_sided(small) - predicted_small) < 0.01*abs(false_stress/(2*small))

# Second kind of shear, atoms clamped to the homogeneous strain
c44_true = second_derivative(lambda g: E_full(xy_shear(g))) / VOLUME * GPA
c44_re = second_derivative(lambda g: E_re(xy_shear(g))) / VOLUME * GPA
shear_true = first_derivative(lambda g: E_full(xy_shear(g))) / VOLUME * GPA
shear_re = first_derivative(lambda g: E_re(xy_shear(g))) / VOLUME * GPA
assert abs(shear_true) < 1e-6 and abs(shear_re) > 0.1

# Occupations are biased before any strain is applied
p_full, p_re = p_occupations(full, UNIT), p_occupations(wedge, UNIT)
assert np.ptp(p_full) < 1e-9 and np.ptp(p_re) > 1e-3
assert abs(p_full.sum() - p_re.sum()) < 1e-9

# Dense-mesh trend
trend = []
for M in (4, 8, 12, 16):
    w_set = cubic_wedge_set(M)
    ef, er = make_energy(full_set(M)), make_energy(w_set)
    planes = [c_prime(er, *p) for p in PLANES]
    trend.append((M, len(w_set[1]), c_prime(ef), planes[0],
                  max(planes)-min(planes), stress_difference(er)))
for column in (4, 5):
    last, previous = trend[-1][column], trend[-2][column]
    assert abs(last) > 3 * abs(last - previous)
assert abs(trend[-1][2] - trend[-2][2]) < 0.02 * trend[-1][2]

# Rough sizes of neglected effects, with rough silicon-like inputs.
# The doping shift is the small-strain limit. The thermal shift assumes that all
# energies follow one power law in bond length, which this model does not obey,
# so it gives only an order of magnitude.
T_USE, DOPING, XI_U, EXPANSION, GAP_SI, K_SITE = 400, 1e19, 9.0, 3e-6, 1.1, 0.5
kT = const.k * T_USE / const.e
doping_shift = -(DOPING*1e-21) * XI_U**2 / (6*kT) * GPA
thermal_shift = -5 * EXPANSION * T_USE * c_true
thermal_factor = np.exp(-GAP_SI / (2*kT))


def p_imbalance(e):
    n = p_occupations(full, diagonal_shear(e))
    return n[0] - n[1]


response = first_derivative(p_imbalance)
site_shift = K_SITE * response**2 / (2*VOLUME) * GPA
# Valley-repopulation formula against the explicit Boltzmann free energy
valley_energy = lambda e: -kT*np.log(np.mean(np.exp(-XI_U*e*np.array([1, -1, 0])/kT)))
valley_c = DOPING*1e-21*second_derivative(valley_energy, 1e-4)/4*GPA
assert abs(valley_c/doping_shift - 1) < 1e-3

print(f"lattice parameter {A_LAT:.2f} nm; cell volume {VOLUME:.6f} nm^3")
print(f"Es, Ep = {E_S:.1f}, {E_P:.1f} eV")
print(f"Vss, Vsp = {V_SS:.1f}, {V_SP:.1f} eV")
print(f"Vpp sigma, pi = {V_PPS:.1f}, {V_PPP:.1f} eV")
print(f"1 eV/nm^3 = {GPA:.6f} GPa")
print(f"model gap on mesh, unstrained: {gaps[0]:.3f} eV")
print(f"mesh {N}x{N}x{N}: full {len(full[1])} points")
print(f"cubic irreducible set: {len(wedge[1])} points")
print(f"diagonal-shear irreducible set: {len(ortho[1])} points")
print(f"X band sum, no strain: {x_zero:.5f} eV")
print(f"X root at no strain: {root0:.5f} eV")
for name, value in zip("xyz", x_sums):
    print(f"X_{name} band sum at e={E_TEST}: {value:.5f} eV, "
          f"shift {1000*(value-x_zero):.2f} meV")
print(f"X_x slope dB/de: {x_slope:.4f} eV")
print(f"correct C': {c_true:.3f} GPa")
for name, value in zip(("xy", "yz", "zx"), c_planes):
    print(f"reused C', {name} plane, +/-e: {value:.3f} GPa, "
          f"error {100*(value/c_true-1):.1f} %")
print(f"mean of three reused C': {np.mean(c_planes):.3f} GPa")
print(f"false stress sxx-syy at e=0: {false_stress:.4f} GPa")
for e in (0.02, 0.01, 0.005):
    print(f"one-sided C' at e={e}: {one_sided(e):.2f} GPa; "
          f"predicted {c_planes[0]+false_stress/(2*e):.2f} GPa")
print(f"C' with hopping power 3: {c_other_power:.3f} GPa")
print(f"clamped C44 correct: {c44_true:.3f} GPa")
print(f"clamped C44 reused, xy plane, +/-gamma: {c44_re:.3f} GPa")
print(f"false shear stress sxy: {shear_re:.4f} GPa")
print("p occupations/atom, full:", " ".join(f"{x:.5f}" for x in p_full))
print("p occupations/atom, reused:", " ".join(f"{x:.5f}" for x in p_re))
print("mesh trend: N, points, correct C', reused xy C',")
print("  spread of three planes, false sxx-syy (last four in GPa)")
for row in trend:
    print(f"  {row[0]:2d} {row[1]:4d} " + " ".join(f"{x:.3f}" for x in row[2:]))
print(f"rough inputs: T {T_USE} K, doping {DOPING:.0e} cm^-3")
print(f"  valley deformation potential {XI_U:.0f} eV, gap {GAP_SI:.1f} eV")
print(f"  expansion {EXPANSION:.0e} 1/K, on-site stiffness {K_SITE:.1f} eV")
print(f"doping shift of C', small-strain limit: {doping_shift:.2f} GPa")
print(f"thermal-expansion shift of C', order of magnitude: {thermal_shift:.2f} GPa")
print(f"thermal-carrier factor exp(-Eg/2kT): {thermal_factor:.1e}")
print(f"p imbalance response d(nx-ny)/de: {response:.3f} per atom")
print(f"on-site response scale in C': {site_shift:.2f} GPa")
print("checks complete")
```

It prints:

```
lattice parameter 0.54 nm; cell volume 0.039366 nm^3
Es, Ep = -6.5, 0.0 eV
Vss, Vsp = -1.9, 1.8 eV
Vpp sigma, pi = 3.0, -1.1 eV
1 eV/nm^3 = 0.160218 GPa
model gap on mesh, unstrained: 1.019 eV
mesh 8x8x8: full 512 points
cubic irreducible set: 29 points
diagonal-shear irreducible set: 95 points
X band sum, no strain: -55.97306 eV
X root at no strain: 5.27660 eV
X_x band sum at e=0.01: -55.87896 eV, shift 94.10 meV
X_y band sum at e=0.01: -56.05426 eV, shift -81.20 meV
X_z band sum at e=0.01: -55.96461 eV, shift 8.45 meV
X_x slope dB/de: 8.7673 eV
correct C': 36.327 GPa
reused C', xy plane, +/-e: 31.551 GPa, error -13.1 %
reused C', yz plane, +/-e: 48.993 GPa, error 34.9 %
reused C', zx plane, +/-e: 28.438 GPa, error -21.7 %
mean of three reused C': 36.327 GPa
false stress sxx-syy at e=0: 12.0893 GPa
one-sided C' at e=0.02: 333.54 GPa; predicted 333.78 GPa
one-sided C' at e=0.01: 635.90 GPa; predicted 636.02 GPa
one-sided C' at e=0.005: 1240.42 GPa; predicted 1240.48 GPa
C' with hopping power 3: 36.327 GPa
clamped C44 correct: 57.694 GPa
clamped C44 reused, xy plane, +/-gamma: 59.022 GPa
false shear stress sxy: 7.5273 GPa
p occupations/atom, full: 0.84018 0.84018 0.84018
p occupations/atom, reused: 0.71163 0.96217 0.84673
mesh trend: N, points, correct C', reused xy C',
  spread of three planes, false sxx-syy (last four in GPa)
   4    8 36.664 31.559 18.234 11.629
   8   29 36.327 31.551 20.555 12.089
  12   72 36.316 31.276 21.512 12.513
  16  145 36.315 31.164 21.883 12.690
rough inputs: T 400 K, doping 1e+19 cm^-3
  valley deformation potential 9 eV, gap 1.1 eV
  expansion 3e-06 1/K, on-site stiffness 0.5 eV
doping shift of C', small-strain limit: -0.63 GPa
thermal-expansion shift of C', order of magnitude: -0.22 GPa
thermal-carrier factor exp(-Eg/2kT): 1.2e-07
p imbalance response d(nx-ny)/de: 0.426 per atom
on-site response scale in C': 0.19 GPa
checks complete
```
